# Midgap Edge State of an Alternating Chain at a Metal Contact: verification in Python

```python
# Result under test: a semi-infinite chain with hoppings t1, t2, t1, ... (t1 < t2)
# has a midgap edge state of end-site weight Z = 1 - (t1/t2)^2.  A wide-band metal
# on site 1 (self-energy -i*Gamma/2) turns it into a resonance of full width
# Z*Gamma at weak coupling.  Energies are in eV, densities of states per spin.
import numpy as np
from scipy.constants import hbar, e, k as k_B
from scipy.integrate import quad
from scipy.optimize import brentq

t1, t2 = 2.15, 2.85          # rough hoppings, eV
Gamma = 1.0                  # bare contact broadening, eV
cell_nm = 0.25               # rough repeat length, nm
temperature = 300.0          # K
half_band = 5.0              # rough half-width of a flat metal band, eV
hop_second = 0.1             # rough second-neighbour hopping, eV
U_site = 3.0                 # rough screened on-site repulsion, eV
contact = (1.0, 0.3, 0.1)    # metal coupling of sites 1, 2, 3 relative to site 1
end_bond_factor = 1.05       # assumed first bond divided by t1, other bonds fixed
M = 121                      # odd: the far end has a strong bond, no edge state
r = t1 / t2
Z = 1 - r**2
gap_edge = t2 - t1


def chain(a, b, sites):
    bonds = np.where(np.arange(sites - 1) % 2 == 0, a, b)
    return np.diag(bonds, 1) + np.diag(bonds, -1)


def edge_state(H):
    energies, vectors = np.linalg.eigh(H)
    i = np.argmax(vectors[0]**2)
    return energies[i], vectors[:, i]


def open_chain(H, broadening, couplings=(1.0,)):
    v = np.zeros(len(H))
    v[:len(couplings)] = couplings
    return H - 0.5j * broadening * np.outer(v, v)


def pole_width_numeric(H, broadening, couplings=(1.0,)):
    values = np.linalg.eigvals(open_chain(H, broadening, couplings))
    return -2 * values.imag.min()


def end_dos_numeric(E, broadening):
    rhs = np.zeros(M, complex)
    rhs[0] = 1
    A = E * np.eye(M) - open_chain(H0, broadening)
    return -np.linalg.solve(A, rhs)[0].imag / np.pi


def end_green_recursive(E, sites):
    g = 1 / E
    for j in range(sites - 1, 0, -1):
        bond = t1 if j % 2 == 1 else t2
        g = 1 / (E - bond**2 * g)
    return g


def inverse_g(E):
    """Closed form of 1/g for the isolated half-chain, E inside the gap."""
    S = E**2 + t2**2 - t1**2
    return 2 * E * t2**2 / (S + np.sqrt(S**2 - 4 * E**2 * t2**2))


def end_dos(E, broadening):
    return -(1 / (inverse_g(E) + 0.5j * broadening)).imag / np.pi


def pole_width(broadening):
    s, D = broadening / 2, t2**2 - t1**2
    b = t2**2 - s**2
    return (-b + np.sqrt(b**2 + 4 * s**2 * D)) / s


def half_height_width(broadening):
    s, D = broadening / 2, t2**2 - t1**2
    b = t2**2 + s**2
    return (b - np.sqrt(b**2 - 4 * s**2 * D)) / s


H0 = chain(t1, t2, M)

# Edge state from diagonalization against its closed form
E_edge, psi = edge_state(H0)
psi = psi * np.sign(psi[0])
n = np.arange((M + 1) // 2)
assert abs(E_edge) < 1e-10
assert np.allclose(psi[::2], np.sqrt(Z) * (-r)**n, atol=1e-9)
assert np.allclose(psi[1::2], 0, atol=1e-9)

# Green function of the isolated end, and its value at the gap edge
for E in (0.05, 0.3, 0.6):
    assert abs(end_green_recursive(E, 401) * inverse_g(E) - 1) < 1e-8
assert abs(end_green_recursive(gap_edge, 20001) * t2 - 1) < 1e-3

# Weak-coupling law for several end-site weights, from complex eigenvalues
for a in (0.5, 1.5, t1):
    law = 0.05 * (1 - (a / t2)**2)
    assert abs(pole_width_numeric(chain(a, t2, M), 0.05) / law - 1) < 1e-3

# Pole width at any coupling, and the leading correction to each width
for G in (0.3, Gamma, 3.0, 12.0):
    assert abs(pole_width_numeric(H0, G) / pole_width(G) - 1) < 1e-7


def fwhm_numeric(G):
    top = end_dos_numeric(0.0, G)
    return 2 * brentq(lambda E: end_dos_numeric(E, G) - top / 2, 0, 0.65)


for G in (0.4, Gamma):
    assert abs(fwhm_numeric(G) / half_height_width(G) - 1) < 1e-6
coefficient = (1 - Z) / (4 * t2**2)
small = 0.4   # next order is about one per cent of the correction at most
c_pole = (pole_width_numeric(H0, small) / (Z * small) - 1) / small**2
c_fwhm = (fwhm_numeric(small) / (Z * small) - 1) / small**2
assert abs(c_pole / coefficient - 1) < 0.03
assert abs(c_fwhm / coefficient + 1) < 0.03

# Height, line shape and area of the resonance
peak = end_dos_numeric(0.0, Gamma)
assert abs(peak * np.pi * Gamma / 2 - 1) < 1e-8
assert abs(end_dos_numeric(0.3, Gamma) / end_dos(0.3, Gamma) - 1) < 1e-7


def gap_weight(G):
    return 2 * quad(lambda E: end_dos(E, G), 0, gap_edge * (1 - 1e-10),
                    points=[min(5 * G, 0.5)], limit=200)[0]


assert abs(gap_weight(0.02) / Z - 1) < 0.01   # Lorentzian tails leave the gap

# Midgap density on every site, for both terminations
G_full = np.linalg.inv(-open_chain(H0, Gamma))
dos_sites = -np.diag(G_full).imag / np.pi
assert np.allclose(dos_sites[::2], 2 * r**(2 * n) / (np.pi * Gamma), atol=1e-8)
assert np.allclose(dos_sites[1::2], 0, atol=1e-8)
H_strong = chain(t2, t1, M - 1)
dos_strong = -np.diag(np.linalg.inv(-open_chain(H_strong, Gamma))).imag / np.pi
assert abs(dos_strong[0]) < 1e-8
assert abs(dos_strong[1] * 2 * np.pi * t2**2 / Gamma - 1) < 1e-7
decay_nm = -cell_nm / np.log(dos_sites[2] / dos_sites[0])
assert abs(decay_nm * 2 * np.log(t2 / t1) / cell_nm - 1) < 1e-7

# Decay into an explicit metal of discrete levels, before the recurrence time
levels, W_test, G_test, short = 1400, 20.0, 0.2, 61
spacing = 2 * W_test / levels
H_all = np.zeros((short + levels, short + levels))
H_all[:short, :short] = chain(t1, t2, short)
H_all[range(short, short + levels), range(short, short + levels)] = (
    -W_test + spacing * (np.arange(levels) + 0.5))
H_all[0, short:] = H_all[short:, 0] = np.sqrt(G_test * spacing / (2 * np.pi))
start = edge_state(chain(t1, t2, short))[1]
energies, vectors = np.linalg.eigh(H_all)
weights = (start @ vectors[:short])**2
early, late = 10.0, 40.0     # times in units of hbar/eV
P = [abs(np.sum(weights * np.exp(-1j * energies * t)))**2 for t in (early, late)]
rate = np.log(P[0] / P[1]) / (late - early)
assert abs(rate / (Z * G_test) - 1) < 0.01   # finite band and gap-edge remnants


# Neglected effect: finite metal band, level shift by principal-value quadrature
def fwhm_finite_band(G, W):
    def dos(E):
        pv = quad(lambda x: 1.0, -W, W, weight='cauchy', wvar=E)[0]
        shift = -G / (2 * np.pi) * pv
        return -(1 / (inverse_g(E) - shift + 0.5j * G)).imag / np.pi
    top = dos(0.0)
    return 2 * brentq(lambda E: dos(E) - top / 2, 1e-6, 0.69)


law = Z * 0.1 / (1 - Z * 0.1 / (np.pi * half_band))
assert abs(fwhm_finite_band(0.1, half_band) / law - 1) < 3e-4
width_band = fwhm_finite_band(Gamma, half_band)

# Neglected effect: the same metal states also touch sites 2 and 3
law = 0.05 * Z * (1 - contact[2] * r)**2
assert abs(pole_width_numeric(H0, 0.05, contact) / law - 1) < 1e-3
width_contact = pole_width_numeric(H0, Gamma, contact)


# Neglected effect: second-neighbour hopping moves the state off midgap
def offset_from_midgap(h):
    H = H0 + h * (np.eye(M, k=2) + np.eye(M, k=-2))
    kk = np.linspace(0, 2 * np.pi, 2001)
    size = abs(t1 + t2 * np.exp(1j * kk))
    shift = 2 * h * np.cos(kk)
    middle = (np.min(size + shift) + np.max(-size + shift)) / 2
    return edge_state(H)[0] - middle


slope = (offset_from_midgap(1e-3) - offset_from_midgap(-1e-3)) / 2e-3
assert abs(slope / (2 * (1 - r)) - 1) < 1e-3
offset = offset_from_midgap(hop_second)

# Neglected effect: a stronger first bond, with all other bonds held fixed,
# changes the end-site weight (not a relaxation of the whole bond pattern)
H_relaxed = H0.copy()
H_relaxed[0, 1] = H_relaxed[1, 0] = end_bond_factor * t1
Z_relaxed = edge_state(H_relaxed)[1][0]**2
assert abs(Z_relaxed * (1 + (end_bond_factor * r)**2 / Z) - 1) < 1e-8

# Neglected effect: repulsion, by the mean-field moment of the edge level alone
# (mean field on every site gives a lower threshold)
participation = np.sum(psi**4)
assert abs(participation * (1 + r**2) / Z - 1) < 1e-8
width = Z * Gamma
U_edge = U_site * participation
moment_ratio = 2 * U_edge / (np.pi * width)
U_critical = np.pi * width / (2 * participation)


def mean_field_moment(U):
    def filling(level):
        return quad(lambda E: width / (2 * np.pi)
                    / ((E - level)**2 + width**2 / 4), -np.inf, 0)[0]
    m = 0.5
    for _ in range(80):
        m = filling(-U * m / 2) - filling(U * m / 2)
    return m


assert abs(mean_field_moment(0.8 * U_critical * participation)) < 1e-4
assert mean_field_moment(1.2 * U_critical * participation) > 0.1
moment = mean_field_moment(U_edge)

# Neglected effect: thermal smearing, full width of -df/dE
kT = k_B * temperature / e
thermal = 2 * kT * brentq(lambda x: 1 / np.cosh(x / 2)**2 - 0.5, 0, 10)
lifetime_fs = hbar / (width * e) * 1e15

print(f"Weak hopping t1: {t1:.2f} eV")
print(f"Strong hopping t2: {t2:.2f} eV")
print(f"Hopping ratio r: {r:.4f}")
print(f"Full band gap: {2 * gap_edge:.2f} eV")
print(f"Bare contact broadening Gamma: {Gamma:.2f} eV")
print(f"End-site weight Z: {psi[0]**2:.4f}")
print(f"Weight on site 3: {psi[2]**2:.4f}")
print(f"Weak-coupling width Z*Gamma: {width:.4f} eV")
print(f"Width from exact pole: {pole_width(Gamma):.4f} eV")
print(f"Full width at half maximum: {half_height_width(Gamma):.4f} eV")
print(f"Leading relative correction: {100 * coefficient * Gamma**2:.2f} %")
print(f"Lifetime hbar/(Z*Gamma): {lifetime_fs:.3f} fs")
print(f"Midgap density, site 1: {peak:.4f} states/eV")
print(f"Midgap density, site 3: {dos_sites[2]:.4f} states/eV")
print(f"Midgap density, site 5: {dos_sites[4]:.4f} states/eV")
print(f"End-site weight inside gap: {gap_weight(Gamma):.4f} states")
print(f"Cell length: {cell_nm:.2f} nm")
print(f"Density decay length: {decay_nm:.3f} nm")
print(f"Strong bond first, site 2 density: {dos_strong[1]:.4f} states/eV")
print(f"Explicit metal: Gamma {G_test:.2f} eV, half-band {W_test:.0f} eV")
print(f"Explicit metal: number of levels {levels}")
print(f"Explicit metal: hbar times decay rate {rate:.5f} eV")
print(f"Explicit metal: predicted Z*Gamma {Z * G_test:.5f} eV")
print(f"Metal half-band in example: {half_band:.1f} eV")
print(f"Half-maximum width with finite band: {width_band:.4f} eV")
print(f"Relative couplings of sites 1, 2, 3: {contact}")
print(f"Pole width with extended contact: {width_contact:.4f} eV")
print(f"Second-neighbour hopping: {hop_second:.2f} eV")
print(f"Resulting offset from midgap: {offset:.4f} eV")
print(f"Assumed first-bond factor, other bonds fixed: {end_bond_factor:.2f}")
print(f"End-site weight with only first bond changed: {Z_relaxed:.4f}")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal smearing, full width: {thermal:.4f} eV")
print(f"On-site repulsion U: {U_site:.2f} eV")
print(f"Sum of fourth powers of edge state: {participation:.4f}")
print(f"Repulsion in edge state: {U_edge:.4f} eV")
print(f"Edge-level mean-field moment ratio (moment if > 1): {moment_ratio:.3f}")
print(f"Critical on-site repulsion, edge level only: {U_critical:.3f} eV")
print(f"Edge-level mean-field spin imbalance: {moment:.3f} electrons")
print("OK")
```

Running it gives:

```
Weak hopping t1: 2.15 eV
Strong hopping t2: 2.85 eV
Hopping ratio r: 0.7544
Full band gap: 1.40 eV
Bare contact broadening Gamma: 1.00 eV
End-site weight Z: 0.4309
Weight on site 3: 0.2452
Weak-coupling width Z*Gamma: 0.4309 eV
Width from exact pole: 0.4385 eV
Full width at half maximum: 0.4234 eV
Leading relative correction: 1.75 %
Lifetime hbar/(Z*Gamma): 1.528 fs
Midgap density, site 1: 0.6366 states/eV
Midgap density, site 3: 0.3623 states/eV
Midgap density, site 5: 0.2062 states/eV
End-site weight inside gap: 0.3313 states
Cell length: 0.25 nm
Density decay length: 0.443 nm
Strong bond first, site 2 density: 0.0196 states/eV
Explicit metal: Gamma 0.20 eV, half-band 20 eV
Explicit metal: number of levels 1400
Explicit metal: hbar times decay rate 0.08631 eV
Explicit metal: predicted Z*Gamma 0.08618 eV
Metal half-band in example: 5.0 eV
Half-maximum width with finite band: 0.4347 eV
Relative couplings of sites 1, 2, 3: (1.0, 0.3, 0.1)
Pole width with extended contact: 0.3714 eV
Second-neighbour hopping: 0.10 eV
Resulting offset from midgap: 0.0491 eV
Assumed first-bond factor, other bonds fixed: 1.05
End-site weight with only first bond changed: 0.4072
Temperature: 300 K
Thermal smearing, full width: 0.0911 eV
On-site repulsion U: 3.00 eV
Sum of fourth powers of edge state: 0.2746
Repulsion in edge state: 0.8239 eV
Edge-level mean-field moment ratio (moment if > 1): 1.217
Critical on-site repulsion, edge level only: 2.465 eV
Edge-level mean-field spin imbalance: 0.458 electrons
OK
```
